# Thermopower of a Nondegenerate Semiconductor Film: Which Average Energy Counts?

## Problem

An n-type semiconductor film at $T=300$ K has one parabolic conduction band. Its electron density $n$ is one hundredth of the effective density of states $N_c$. The relaxation time varies with the kinetic energy $E$, measured from the band edge, as $\tau\propto E^{r}$ with $r=-1/2$. Find the magnitude of the diffusion thermopower.

"Diffusion" means that the lattice vibrations are taken to be in equilibrium at the local temperature, so that they do not push the electrons along. The charge $e$ is positive, and an electron carries $-e$. The thermopower $S$ is defined at zero electric current by

$$-\nabla V=S\,\nabla T,\qquad V=-\zeta/e ,$$

where $V$ is the potential that a voltmeter compares and $\zeta$ is the electrochemical potential of the electrons. The position of $\zeta$ relative to the band edge $E_c$ is written $\eta=(\zeta-E_c)/kT$.

## A tempting but wrong solution

Thermopower is tied to the heat that carriers transport. An electron of energy $E_c+E$ carries the heat $E_c+E-\zeta$, because heat is energy counted from the electrochemical potential. Dividing by $eT$ gives the thermopower.

For a nondegenerate gas $n=N_c e^{\eta}$, so the band edge lies above $\zeta$ by

$$E_c-\zeta=kT\ln\frac{N_c}{n}=4.605\,kT .$$

The electrons form a classical gas, whose mean kinetic energy is $\tfrac32kT$. Therefore

$$|S|=\frac{k}{e}\left(4.605+\frac32\right)=86.17\times 6.105\ \mu\text{V/K}\approx 526\ \mu\text{V/K}.$$

## Where the fault lies

The heat carried by one electron is correct, and so is the distance from $\zeta$ to the band edge. The fault is the term $\tfrac32kT$.

That value is an average over the electrons that are *present*. The thermopower needs the heat current divided by the particle current, which is an average over the electrons in proportion to what they contribute to the *flow*. With the given scattering, a slow electron near the band edge counts fully in the first average and much less in the second.

A warning sign is visible in the solution itself: the exponent $r$ was given and never used. How scattering depends on energy decides which electrons carry the current, so it must enter.

## The right solution

### Density and the position of the band edge

A sphere of radius $k_w$ in wave-vector space holds, per unit volume and with two spins,

$$\frac{2}{(2\pi)^3}\,\frac{4\pi k_w^3}{3}=\frac{k_w^3}{3\pi^2}$$

states. With $k_w=\sqrt{2mE}/\hbar$, differentiation with respect to $E$ gives the density of states

$$g(E)=\frac{1}{2\pi^2}\left(\frac{2m}{\hbar^2}\right)^{3/2}\sqrt{E}.$$

In Maxwell-Boltzmann statistics a state has the occupation $f_0=e^{\eta-x}$, with $x=E/kT$. Since $\int_0^\infty\sqrt{x}\,e^{-x}dx=\sqrt\pi/2$,

$$n=\int_0^\infty g f_0\,dE=\frac{1}{2\pi^2}\left(\frac{2mkT}{\hbar^2}\right)^{3/2}\frac{\sqrt\pi}{2}\,e^{\eta}=N_ce^{\eta},$$

$$N_c=2\left(\frac{mkT}{2\pi\hbar^2}\right)^{3/2}.$$

The last form follows from $(2mkT/\hbar^2)^{3/2}=8\pi^{3/2}(mkT/2\pi\hbar^2)^{3/2}$. Thus $-\eta=\ln(N_c/n)$. The ratio $n/N_c=e^\eta$ is also the occupation of a state at the band edge. It is 0.01 here, and every higher state is emptier, which is why classical statistics can be used.

### The current driven by the two gradients

Let the gradients point along $X$, and let a prime on $\zeta$, $T$ or $V$ denote $d/dX$. The local equilibrium occupation depends on the total energy $\varepsilon=E_c(X)+E$:

$$f_0=\exp\left[\frac{\zeta(X)-\varepsilon}{kT(X)}\right].$$

Between collisions an electron keeps its total energy. Along its path $f_0$ therefore changes at the rate $v_X(\partial f_0/\partial X)_\varepsilon$, which already includes the effect of the electric field. In the steady state, and to first order in the gradients, collisions balance this change:

$$v_X\left(\frac{\partial f_0}{\partial X}\right)_{\varepsilon}=-\frac{\delta f}{\tau}.$$

Differentiating the exponent at fixed $\varepsilon$ gives

$$\left(\frac{\partial f_0}{\partial X}\right)_\varepsilon=f_0\left[\frac{\zeta'}{kT}-\frac{(\zeta-\varepsilon)T'}{kT^2}\right]=\frac{f_0}{kT}\left[\zeta'+(\varepsilon-\zeta)\frac{T'}{T}\right].$$

The equilibrium part $f_0$ carries no current, because it is even in velocity. The electric current is

$$j=-e\int g\,\overline{v_X\,\delta f}\,dE=e\int\Sigma(E)\,\frac{f_0}{kT}\left[\zeta'+(\varepsilon-\zeta)\frac{T'}{T}\right]dE,$$

where the bar is an average over directions and $\Sigma=g\tau\,\overline{v_X^2}$. Because $\overline{v_X^2}=v^2/3=2E/3m$,

$$\Sigma\propto E^{1/2}\,E^{r}\,E=E^{\,r+3/2}.$$

The three factors are the number of states, the time between collisions and the squared velocity. One power of velocity measures the transport, and the other measures how strongly the gradient disturbs the occupation.

### Zero current

Define the average over the flow,

$$\langle x\rangle=\frac{\int_0^\infty x\,\Sigma f_0\,dx}{\int_0^\infty\Sigma f_0\,dx}.$$

Since $\varepsilon-\zeta=kT(x-\eta)$, setting $j=0$ gives

$$\zeta'=-k\left(\langle x\rangle-\eta\right)T'.$$

From $V=-\zeta/e$ we have $-V'=\zeta'/e$, so

$$S=-\frac{k}{e}\left(\langle x\rangle-\eta\right)=-\frac ke\left(\langle x\rangle+\ln\frac{N_c}{n}\right).$$

The sign is negative: the voltmeter potential is lower at the cold end. Charge piling up there is only a small part of the reason in this model, where the band edge does not itself shift with temperature. At uniform density $\zeta-E_c=-kT\ln(N_c/n)$ with $N_c\propto T^{3/2}$, so this difference alone contributes $-k[\ln(N_c/n)+\tfrac32]T'$ to $\zeta'$. What remains, $E_c'=-k(\langle x\rangle-\tfrac32)T'$, is then due to the electric field of displaced charge. With $\langle x\rangle=2$, found below for $r=-1/2$, the field supplies only 43 µV/K of the magnitude. This share assumes a density that does not vary with temperature. If the donors are only partly ionized, $n$ rises toward the hot end and the share grows, to about 75 µV/K for a donor level 50 meV below the band edge, with $S$ unchanged. A shift of the band edge with temperature would change this share but not $S$, which depends only on $\zeta'$.

The same current formula justifies the starting idea of the wrong solution. With $T'=0$, the particle current is proportional to $\int\Sigma f_0\,dE$ and the heat current to $\int(\varepsilon-\zeta)\Sigma f_0\,dE$, with the same prefactor. The heat per transported electron is therefore $kT(\langle x\rangle-\eta)=e|S|T$.

### The average over the flow

With $\Sigma\propto x^{r+3/2}$, and for $r>-5/2$ so that the integrals converge,

$$\langle x\rangle=\frac{\int_0^\infty x^{r+5/2}e^{-x}dx}{\int_0^\infty x^{r+3/2}e^{-x}dx}=r+\frac52 .$$

The last step is an integration by parts: the upper integral equals $(r+5/2)$ times the lower one, and the boundary term vanishes. Hence

$$\boxed{S=-\frac ke\left[\ln\frac{N_c}{n}+r+\frac52\right]}$$

For $r=-1/2$ the average is 2, and

$$|S|=86.173\times(4.60517+2)\ \mu\text{V/K}=569.2\ \mu\text{V/K}.$$

The filling term supplies 396.8 µV/K and the transport term 172.3 µV/K. The tempting answer is too small by $\tfrac12k/e\approx43$ µV/K, or 7.6 % of the correct value.

A numerical solution of the zero-current condition, made by giving $T$ and $\zeta$ small opposite changes on the two sides and balancing the flows, also gives $-569.19$ µV/K.

## Reading the result

**When the tempting answer would be right.** The value $\langle x\rangle=3/2$ requires $r=-1$. Then $\tau\propto1/E$ cancels the factor $v^2$, and $\Sigma$ has the same energy dependence as the density of states. The average over the flow becomes the average over the electrons present.

**What $r=-1/2$ means.** The mean free path $v\tau\propto E^{1/2+r}$ is then independent of energy. This is the case of elastic scattering whose rate is proportional to the density of final states, as for acoustic phonons coupled through a deformation potential at temperatures where the phonons are classical. If an exponent $s$ is quoted for the mean free path instead, $s=r+1/2$ and $\langle x\rangle=s+2$. Putting $s=0$ in place of $r$ in the boxed formula would wrongly give 612 µV/K.

**Heat per electron.** The product $e|S|T$ is 171 meV. Of this, $4.605\times25.85=119$ meV is the climb from $\zeta$ to the band edge, and $2kT=52$ meV is kinetic energy.

**Dependence on density.** At fixed $T$ and $r$, each tenfold reduction of $n$ adds $(k/e)\ln10\approx198$ µV/K. A density 10 % higher lowers $|S|$ by 8.2 µV/K, so an uncertain density soon spoils the third digit.

## Second case: unequal masses

Suppose that the band is an ellipsoid, $E=\sum_i\hbar^2k_i^2/2m_i$, while $\tau$ still depends on energy alone. Put $k_i=\sqrt{m_i/m_d}\,q_i$ with $m_d^3=m_1m_2m_3$. The volume element is unchanged, because the product of the three scale factors is one, and $E=\hbar^2q^2/2m_d$. The density of states is that of an isotropic band of mass $m_d$, so $m_d$ replaces $m$ in $N_c$.

The velocity is $v_i=\hbar k_i/m_i=\hbar q_i/\sqrt{m_im_d}$. Averaged over a surface of constant energy, where $\overline{q_i^2}=q^2/3$,

$$\overline{v_i^2}=\frac{\hbar^2q^2}{3m_im_d}=\frac{2E}{3m_i}.$$

The factor $1/m_i$ makes the conductivity depend on direction, but it cancels between the numerator and denominator of $\langle x\rangle$. The thermopower is therefore isotropic. A direct sum over wave vectors with masses 0.200, 0.200 and 0.549 $m_0$, for which $m_d=0.28\,m_0$, gives $-569.19$ µV/K along both the light and the heavy axis.

## How good is classical statistics?

For Fermi-Dirac statistics the factor $f_0/kT$ in the current becomes $-\partial f_0/\partial E$. At $r=-1/2$, where $\Sigma\propto x$, integration by parts gives

$$\langle x\rangle=\frac{\int x^2(-\partial f_0/\partial x)\,dx}{\int x(-\partial f_0/\partial x)\,dx}=\frac{2\int x f_0\,dx}{\int f_0\,dx}.$$

With $z=e^\eta$ small, $f_0=(e^x/z+1)^{-1}\approx ze^{-x}-z^2e^{-2x}$, so

$$\langle x\rangle\approx2\,\frac{z-z^2/4}{z-z^2/2}\approx2+\frac z2 .$$

The same expansion in the density integral gives, with $u=n/N_c$,

$$u\approx z-\frac{z^2}{\sqrt8},\qquad \eta=\ln z\approx\ln u+\frac{u}{\sqrt8}.$$

To first order in $u$ the magnitude therefore changes by

$$\Delta|S|=\frac ke\left(\frac12-\frac1{\sqrt8}\right)u .$$

The two terms have opposite signs. Exclusion raises the mean energy of the flow, and it also raises $\zeta$ toward the band edge at a given density. At $u=0.01$ the net change is $+0.13$ µV/K, and the full Fermi-Dirac calculation gives the same figure.

The classical formula worsens as the band fills, and beyond $u\approx7.4$, where $\ln u>2$, it even gives the wrong sign. At $u=0.1$ it gives 370.8 µV/K against 372.0 with Fermi-Dirac statistics. At $u=1$ it gives 172.3 against 184.0, an error of 6 % relative to the latter.

## Beside a real film

Take rough typical parameters of an epitaxial ZnO film: mass $0.28\,m_0$, mobility 150 cm²/Vs, gap 3.4 eV and thickness 100 nm. At 300 K, $N_c=3.7\times10^{18}$ cm⁻³, so the problem describes a lightly doped film with $n=3.7\times10^{16}$ cm⁻³. The formula also needs a uniform density, which a film this thin and lightly doped may not have. With a static permittivity $\epsilon_s$ of about 8.5 times that of vacuum, a surface band bending of $\phi=0.5$ V in a thick sample of this density would empty a layer of thickness $\sqrt{2\epsilon_s\phi/en}\approx110$ nm, which is more than the thickness of the film. The density can be taken as uniform if surface and interface charges are small compared with the $3.7\times10^{11}$ electrons per cm² in the film. Otherwise the density profile across the film has to be found first. Given a uniform density, the assumptions that matter most for the number are the exponent and the equilibrium of the phonons. The estimates below change one assumption at a time, at 300 K unless stated.

**Scattering exponent.** Polar optical phonons scatter strongly in ZnO at room temperature. Their energy, roughly 72 meV, is $2.8\,kT$, so these collisions are inelastic and no single power law need describe them. The value $r=-1/2$ is an assumption of the problem. Within the power-law model, $r=0$, $1/2$ and $3/2$ give 612, 655 and 742 µV/K. The last exponent is that of ionized impurities when the slow energy dependence of the screening factor is ignored. These values hold only if one such process dominates. The linearized Boltzmann equation for polar optical scattering alone, at a phonon energy of $2.8\,kT$, gives $\langle x\rangle\approx1.94$, or about 564 µV/K, slightly below the model value. With rough ZnO coupling constants for the phonons, and ionized-impurity scattering added until the mobility falls to 150 cm²/Vs, the value is about 590 µV/K.

**Phonon drag.** Drifting electrons pass momentum to the phonons, which then carry heat of their own. Each electron of drift velocity $v_d$ loses momentum at the rate $mv_d/\tau$. Suppose that all of it goes to acoustic phonons of speed $v_s$ and mean free path $l$, hence of lifetime $l/v_s$. Their momentum density is then $n(mv_d/\tau)(l/v_s)$. A phonon of energy $\hbar\omega$ has momentum $\hbar\omega/v_s$, so the energy flux is $v_s^2$ times the momentum density. Dividing by the current $nev_d$, using $\mu=e\tau/m$, and dividing by $T$ according to the Kelvin relation gives

$$|S_{\text{drag}}|\sim\frac{v_sl}{\mu T}.$$

With $v_s$ roughly 6 km/s and $l$ set equal to the thickness, this is of the order of 100 µV/K. It adds to the magnitude, since the phonon heat flows with the electrons. For the chosen $l$ it is an upper estimate and not a prediction, because only the momentum given to acoustic phonons counts. In ZnO at room temperature optical phonons and impurities can take most of the momentum, and the drag is then smaller in proportion to the share left for acoustic phonons. With rough coupling constants (deformation potential 4 to 15 eV, piezoelectric coefficient 0.25) this share is about 0.13 to 0.25 at the stated mobility, which brings the estimate down to some 20 to 35 µV/K for the same $l$. The length $l$ also need not equal the thickness.

**Band shape.** Let the band obey $\hbar^2k_w^2/2m=E(1+\alpha E)$, with the two-band estimate $\alpha=(1-m/m_0)^2/E_g=0.152$ eV⁻¹, and put $a=\alpha kT\approx0.0039$. If the acoustic rate is proportional to the density of states, $g\tau$ is constant and $\Sigma\propto v^2$. With $\gamma=x+ax^2$ and $v\propto dE/dk_w\propto\sqrt\gamma/(d\gamma/dx)$,

$$\Sigma\propto\frac{x+ax^2}{(1+2ax)^2}\approx x-3ax^2,\qquad \langle x\rangle\approx\frac{2-18a}{1-6a}\approx2-6a .$$

The density of states is proportional to $\sqrt{\gamma}\,d\gamma/dx\approx\sqrt x\,(1+\tfrac52ax)$. The mean of $x$ with weight $\sqrt x\,e^{-x}$ is $3/2$, so $n\approx N_ce^\eta(1+\tfrac{15}4a)$, and at fixed $n$ the term $-\eta$ grows by $\tfrac{15}4a$. The sum is $-\tfrac94a$ in units of $k/e$, or $-0.76$ µV/K. The integrals without expansion give $-0.69$ µV/K, which is negligible here.

**Temperature.** At 400 K with $n$ and $r$ unchanged, $N_c\propto T^{3/2}$ raises $|S|$ by $\tfrac32(k/e)\ln(4/3)=37$ µV/K, to 606 µV/K.

The four digits of 569.2 thus belong to the stated model. For a film of this mobility, where polar optical phonons scatter strongly, the actual mix of scattering is estimated to move the value by a few to a few tens of µV/K. A shift above a hundred needs ionized-impurity scattering to dominate. Phonon drag adds to the magnitude by an amount not determined here, and surface charge can change the density on which the whole estimate rests.

## Where the derivation stops: amorphous oxides

The Boltzmann equation treats an electron as a wave packet travelling freely between collisions. This requires the product of wave number and mean free path to exceed one clearly. With $\hbar k_wv=mv^2=2E$,

$$k_w v\tau=\frac{2E\tau}{\hbar}.$$

For the ZnO film the mobility gives an average $\tau=\mu m/e=24$ fs. With this average and the mean transport energy $E=2kT$, the product is about 3.8. The picture is usable but not comfortable.

For a nondegenerate amorphous oxide with a rough mass of $0.34\,m_0$ and a mobility of 10 cm²/Vs, the same estimate gives $\tau=1.9$ fs and a product of 0.30. A wave packet with a mean free path shorter than its wavelength divided by $2\pi$ has no clear meaning, and the exponent $r$ loses its basis. The boxed formula may still be fitted to data, but the fitted $r$ is then a parameter without the meaning given here. A calculation for such a film needs a $\Sigma(E)$ that describes disorder, for example one with a mobility edge or with percolation over an uneven band edge. Provided that carriers still respond independently at each energy, the zero-current argument carries over, and the energy to average is again that of the flow.

The numerical output below lists the values used, except those of the surface-depletion, donor-ionization, polar-optical and acoustic-share estimates, which are given only in the text.

## Computed values

```
Temperature: 300 K; mass: 0.28 m0
Filling n/Nc: 0.01; exponent r: -0.5
k/e: 86.173 uV/K; kT: 25.85 meV
Nc: 3.718e+18 cm^-3
n: 3.718e+16 cm^-3
ln(Nc/n): 4.60517
Bracket ln(Nc/n)+r+5/2: 6.60517
Filling part of |S|: 396.84 uV/K
Transport part of |S|: 172.35 uV/K
S, formula: -569.19 uV/K
S, zero-current solution: -569.19 uV/K
Ellipsoid masses: 0.200, 0.200, 0.549 m0
S from k sum, side axis: -569.19 uV/K
S from k sum, long axis: -569.19 uV/K
Peltier heat per carrier |S|T: 170.8 meV
Fermi-Dirac |S|: 569.32 uV/K
Degeneracy shift of |S|: +0.126 uV/K
Leading-order degeneracy shift: +0.126 uV/K
n/Nc=0.1: formula 370.8, Fermi-Dirac 372.0 uV/K
n/Nc=1.0: formula 172.3, Fermi-Dirac 184.0 uV/K
|S| for r=0.0: 612.3 uV/K
|S| for r=0.5: 655.4 uV/K
|S| for r=1.5: 741.5 uV/K
Gap: 3.4 eV; Kane alpha: 0.152 1/eV
Nonparabolic shift of |S|: -0.69 uV/K
|S| at 400 K, same n: 606.4 uV/K
Change of |S| for n up 10%: -8.21 uV/K
Optical phonon energy: 72 meV
Optical phonon energy/kT: 2.79
Film mobility: 150 cm2/Vs
Sound speed: 6.0 km/s
Film thickness: 100 nm
Phonon-drag scale: 133 uV/K
Film relaxation time: 23.9 fs; kl: 3.75
Amorphous comparison: mass 0.34 m0, mobility 10 cm2/Vs
Amorphous time: 1.93 fs; kl: 0.30
```
